**Series-capacitance estimate of sheath voltage and ion energy modulation above a quartz wafer**

A sheath of width $s$ above a wafer of thickness $d$ and relative permittivity $k$ keeps the fraction $f=s/(s+d/k)$ of the applied rf amplitude, which is 0.919 for 3 mm, 1 mm and 3.8 (fused quartz). The program asserts that a finite-difference Poisson solution with ion charge gives the same fraction. It also asserts Child's law, the ion transit time and the current balance that sets the mean of a sinusoidal sheath voltage. Integrated ion trajectories at weak modulation must reproduce the energy width $2eV_1v/(\omega s)$ within 2 %, where $V_1$ is the rf amplitude on the sheath, $v$ the impact speed and $\omega$ the angular frequency. They must also reproduce the reduction factors within 0.01: the output shows reductions of 8 % at fixed mean voltage and width, 12 % at floating mean voltage and fixed width, and 6 % at floating mean voltage and fixed ion flux. A circuit with ion and electron currents must agree with the divider at 13.56 MHz and depart from it at 0.4 MHz, where the fraction drops to 0.73 if the sheath capacitance is taken as constant. The remaining lines size a moving sheath edge, a gap under the wafer, the wall sheath, collisions and the edge zone. The wall sheath is given the same 3 mm width as the wafer's, which greatly overstates its share of the voltage: at the same ion current density Child's law makes it only about 0.33 mm wide, and $f$ is then about 0.91.

## Verification by program

```python
"""
Result under test: a sheath of width s above a wafer (thickness d, relative
permittivity k) keeps the fraction f = s/(s + d/k) of the rf voltage applied
between electrode and plasma; at fixed mean sheath voltage and fixed width the
rf modulation of the ion energy is reduced by 1 - f.
Symbols: V_app rf amplitude applied, V1 rf amplitude across the sheath,
Vm mean sheath voltage, Te electron temperature in volts, M ion mass,
tau ion transit time, omega angular frequency, width = full energy spread.
SI units inside; engineering units in the printed lines.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import ive

e, eps0, m_e = const.e, const.epsilon_0, const.m_e
M = 39.948 * const.atomic_mass
s, d, k = 3e-3, 1e-3, 3.8
V_app, Te, freq = 300.0, 3.0, 13.56e6
omega = 2 * math.pi * freq

# ---------- capacitive divider ----------
C_s, C_w = eps0 / s, k * eps0 / d
f = s / (s + d / k)
V1 = f * V_app

# ---------- mean voltage of a floating surface ----------
flux_ratio = math.sqrt(M / (2 * math.pi * m_e))


def floating_mean(v_rf):
    z = v_rf / Te
    return Te * (z + math.log(ive(0, z)) + math.log(flux_ratio))


Vm, Vm_bare = floating_mean(V1), floating_mean(V_app)
angles = np.linspace(0, 2 * math.pi, 20000, endpoint=False)
for mean, amp in ((Vm, V1), (Vm_bare, V_app)):
    electron_to_ion = flux_ratio * np.mean(np.exp(-(mean + amp * np.cos(angles)) / Te))
    assert abs(electron_to_ion - 1) < 1e-6

# ---------- Child sheath ----------
v_imp = math.sqrt(2 * e * Vm / M)
tau = 3 * s / v_imp
J_ion = 4 / 9 * eps0 * math.sqrt(2 * e / M) * Vm**1.5 / s**2


def child_potential(x):
    return Vm * (x / s) ** (4 / 3)


for x in (0.3 * s, 0.8 * s):
    h = 1e-3 * s
    curvature = (child_potential(x + h) - 2 * child_potential(x)
                 + child_potential(x - h)) / h**2
    speed = math.sqrt(2 * e * child_potential(x) / M)
    assert abs(curvature * eps0 * speed / J_ion - 1) < 1e-4
# x = s*y^3 removes the integrable singularity at the sheath edge
tau_quad = quad(lambda y: 3 * s * y**2
                / math.sqrt(2 * e * child_potential(s * y**3) / M), 0, 1)[0]
assert abs(tau_quad / tau - 1) < 1e-6


# ---------- Poisson equation in the two layers, with ion charge ----------
def surface_potential(v_electrode):
    """Electrode at x=0, wafer up to d, sheath up to d+s, plasma at 0 V."""
    n_w, n_s = 100, 300
    h = d / n_w
    n = n_w + n_s
    face = np.where(np.arange(n) < n_w, k, 1.0) * eps0
    nodes = np.arange(1, n) * h
    depth = np.maximum(d + s - nodes, h)
    rho = np.where(nodes > d + h / 2,
                   J_ion / np.sqrt(2 * e * child_potential(depth) / M), 0.0)
    ab = np.zeros((3, n - 1))
    ab[1] = face[:-1] + face[1:]
    ab[0, 1:] = -face[1:-1]
    ab[2, :-1] = -face[1:-1]
    rhs = rho * h**2
    rhs[0] += face[0] * v_electrode
    return solve_banded((1, 1), ab, rhs)[n_w - 1]


f_poisson = (surface_potential(V_app) - surface_potential(-V_app)) / (2 * V_app)
assert abs(f_poisson - f) < 1e-8


# ---------- ion trajectories ----------
def trajectory_width(mean, amp, gap, uniform_rf, cold_start):
    """Full spread (eV) of impact energy over all entry phases."""
    steps = 1500
    transit = 3 * gap / math.sqrt(2 * e * mean / M)
    dt = transit / steps
    phase = np.linspace(0, 2 * math.pi, 180, endpoint=False)
    if cold_start:
        u0 = 0.05
        x0, v0 = gap * u0**3, 3 * u0**2 * gap / transit
    else:
        x0, v0 = 0.0, math.sqrt(e * Te / M)
    x, v = np.full(180, x0), np.full(180, v0)
    energy = np.full(180, np.nan)

    def acc(pos, t):
        shape = 4 / 3 * np.cbrt(np.maximum(pos, 0) / gap)
        rf = amp * np.cos(omega * t + phase)
        field = mean * shape + (rf if uniform_rf else rf * shape)
        return e * field / (M * gap)

    for i in range(4 * steps):
        t = i * dt
        a1 = acc(x, t)
        v2 = v + a1 * dt / 2
        a2 = acc(x + v * dt / 2, t + dt / 2)
        v3 = v + a2 * dt / 2
        a3 = acc(x + v2 * dt / 2, t + dt / 2)
        v4 = v + a3 * dt
        a4 = acc(x + v3 * dt, t + dt)
        xn = x + dt * (v + 2 * v2 + 2 * v3 + v4) / 6
        vn = v + dt * (a1 + 2 * a2 + 2 * a3 + a4) / 6
        hit = np.isnan(energy) & (xn >= gap)
        if hit.any():
            part = (gap - x[hit]) / (xn[hit] - x[hit])
            energy[hit] = M / (2 * e) * (v[hit]**2 + part * (vn[hit]**2 - v[hit]**2))
            if not np.isnan(energy).any():
                break
        x, v = xn, vn
    assert not np.isnan(energy).any()
    return energy.max() - energy.min()


def plate_width(mean, amp, gap):
    return 2 * amp * math.sqrt(2 * e * mean / M) / (omega * gap)


s_bare = s * (Vm_bare / Vm) ** 0.75
small = 0.005          # weak modulation: the regime where linearity is claimed
w_quartz = trajectory_width(Vm, small * V1, s, True, True)
# next terms of the expansion are of relative size 2/(omega tau)^2, below 1 %
assert abs(w_quartz / plate_width(Vm, small * V1, s) - 1) < 0.02
ratio_fixed = f
ratio_width = f * math.sqrt(Vm / Vm_bare)
ratio_flux = f * (Vm / Vm_bare) ** (-0.25)
traj_ratios = []
for ratio, mean, gap in ((ratio_fixed, Vm, s), (ratio_width, Vm_bare, s),
                         (ratio_flux, Vm_bare, s_bare)):
    measured = w_quartz / trajectory_width(mean, small * V_app, gap, True, True)
    traj_ratios.append(measured)
    assert abs(measured - ratio) < 0.01
full_formula = 4 / 3 * plate_width(Vm, V1, s)
full_traj = trajectory_width(Vm, V1, s, False, False)
# at full modulation second-order terms of order 1/(omega tau) remain
assert abs(full_traj / full_formula - 1) < 0.12


# ---------- circuit with ion and electron currents ----------
def circuit(frequency, steps, periods):
    """Fundamental amplitude / V_app, and mean sheath voltage."""
    w = 2 * math.pi * frequency
    dt = 1 / (frequency * steps)
    total = C_s + C_w

    def rate(t, u):
        electrons = J_ion * flux_ratio * math.exp(-max(u, 0.0) / Te)
        return (-C_w * V_app * w * math.sin(w * t) - J_ion + electrons) / total

    u, last = Vm + V1, []
    for i in range(steps * periods):
        t = i * dt
        if i >= steps * (periods - 1):
            last.append(u)
        middle = u + rate(t, u) * dt / 2
        u += rate(t + dt / 2, middle) * dt
    last = np.array(last)
    turn = np.exp(-2j * math.pi * np.arange(steps) / steps)
    return 2 * abs(np.mean(last * turn)) / V_app, last.mean()


f_circuit, Vm_circuit = circuit(freq, 4000, 15)
f_low, Vm_low = circuit(0.4e6, 20000, 6)
assert abs(f_circuit - f) < 0.015
assert abs(Vm_circuit / Vm - 1) < 0.03
assert abs(f_low - f) > 0.03
current_ratio = J_ion / (omega * C_s * V1)
assert abs(current_ratio - 4 * Vm / (3 * V1 * omega * tau)) < 1e-10
droop = J_ion / (freq * (C_s + C_w))
droop_low = J_ion / (0.4e6 * (C_s + C_w))


# ---------- effective gap when the electron edge sweeps the full width ----------
def effective_gap(power):
    """Ion density ~ x^power; full voltage divided by surface field.
    Substituting x = y^3 keeps the integrands smooth."""
    charge = quad(lambda y: 3 * y ** (2 + 3 * power), 0, 1)[0]
    moment = quad(lambda y: 3 * y ** (2 + 3 * power) * (1 - y**3), 0, 1)[0]
    return s * moment / charge


gap_uniform, gap_child = effective_gap(0.0), effective_gap(-2 / 3)
assert abs(gap_uniform / s - 1 / 2) < 1e-8
assert abs(gap_child / s - 3 / 4) < 1e-8
f_uniform = gap_uniform / (gap_uniform + d / k)
f_child = gap_child / (gap_child + d / k)

# ---------- sizes of other neglected effects (rough inputs) ----------
air_gap = 20e-6
f_gap = s / (s + d / k + air_gap)
wall_ratio = 10.0
f_wall = s / (s + d / k + s / wall_ratio)
f_wall_bare = s / (s + s / wall_ratio)
pressure_mTorr, T_gas, sigma_cm2 = 5.0, 300.0, 5e-15
n_gas = pressure_mTorr * 1e-3 * const.torr / (const.k * T_gas)
mfp = 1 / (n_gas * sigma_cm2 * 1e-4)
collided = 1 - math.exp(-s / mfp)
radius = 75e-3
edge_share = 1 - (1 - s / radius) ** 2
density = J_ion / (e * math.sqrt(e * Te / M))

print(f"Sheath width {s*1e3:.1f} mm, wafer {d*1e3:.1f} mm, permittivity {k:.1f}")
print(f"Applied rf amplitude {V_app:.0f} V at {freq/1e6:.2f} MHz")
print(f"Electron temperature {Te:.1f} eV, argon mass {M/const.atomic_mass:.2f} u")
print(f"Vacuum equivalent of wafer d/k: {d/k*1e3:.3f} mm")
print(f"Sheath capacitance: {C_s*1e8:.3f} pF/cm2")
print(f"Wafer capacitance: {C_w*1e8:.3f} pF/cm2")
print(f"Sheath fraction f: {f:.4f} (Poisson solution {f_poisson:.4f})")
print(f"Reduction 1-f: {100*(1-f):.2f} %")
print(f"rf amplitude on sheath {V1:.1f} V, on wafer {V_app-V1:.1f} V")
print(f"Mean sheath voltage, quartz: {Vm:.1f} V")
print(f"Mean sheath voltage, no wafer: {Vm_bare:.1f} V")
print(f"Ion impact speed: {v_imp/1e3:.2f} km/s")
print(f"Ion transit time: {tau*1e9:.1f} ns, omega*tau: {omega*tau:.2f}")
print(f"Ion current density: {J_ion*0.1:.3f} mA/cm2")
print(f"Sheath-edge density: {density*1e-6:.2e} cm^-3")
print(f"Energy width, plate model, quartz: {plate_width(Vm, V1, s):.1f} eV")
print(f"Same, full {V_app:.0f} V, same mean: {plate_width(Vm, V_app, s):.1f} eV")
print(f"Energy width, Child-shaped rf field: {full_formula:.1f} eV")
print(f"Same from full-amplitude trajectories: {full_traj:.1f} eV")
print("Reduction of energy width (formula; weak-modulation trajectories):")
names = ("mean voltage and width fixed", "floating mean, width fixed",
         "floating mean, ion flux fixed")
for name, r, q in zip(names, (ratio_fixed, ratio_width, ratio_flux), traj_ratios):
    print(f"  {name}: {100*(1-r):.1f} %; {100*(1-q):.1f} %")
print(f"Sheath width without wafer at fixed flux: {s_bare*1e3:.2f} mm")
print(f"Ion / displacement current amplitude: {current_ratio:.3f}")
print(f"Ion charging per period, 13.56 MHz: {droop:.1f} V")
print(f"Ion charging per period, 0.4 MHz, if unopposed: {droop_low:.0f} V")
print(f"Circuit at 13.56 MHz: fraction {f_circuit:.4f}, mean {Vm_circuit:.1f} V")
print(f"Circuit at 0.4 MHz: fraction {f_low:.4f}, mean {Vm_low:.1f} V")
print(f"If 3 mm is maximum width, Child ions: gap {gap_child*1e3:.2f} mm, f {f_child:.3f}")
print(f"If 3 mm is maximum width, uniform ions: gap {gap_uniform*1e3:.2f} mm, f {f_uniform:.3f}")
print(f"With {air_gap*1e6:.0f} um gap under wafer: f {f_gap:.4f}")
print(f"Wall sheath in series, if equally wide, area ratio {wall_ratio:.0f}: f {f_wall:.3f}")
print(f"  same without wafer {f_wall_bare:.3f}, reduction {100*(1-f_wall/f_wall_bare):.1f} %")
print(f"Gas {pressure_mTorr:.0f} mTorr, {T_gas:.0f} K, rough cross-section {sigma_cm2:.0e} cm2")
print(f"Ion mean free path {mfp*1e3:.1f} mm, ions that collide {100*collided:.0f} %")
print(f"Wafer area within 3 mm of edge (150 mm wafer): {100*edge_share:.1f} %")
print(f"rf field amplitude in quartz: {(V_app-V1)/d*1e-8:.2e} MV/cm")
print("PASS")
```

It prints:

```
Sheath width 3.0 mm, wafer 1.0 mm, permittivity 3.8
Applied rf amplitude 300 V at 13.56 MHz
Electron temperature 3.0 eV, argon mass 39.95 u
Vacuum equivalent of wafer d/k: 0.263 mm
Sheath capacitance: 0.295 pF/cm2
Wafer capacitance: 3.365 pF/cm2
Sheath fraction f: 0.9194 (Poisson solution 0.9194)
Reduction 1-f: 8.06 %
rf amplitude on sheath 275.8 V, on wafer 24.2 V
Mean sheath voltage, quartz: 280.3 V
Mean sheath voltage, no wafer: 304.4 V
Ion impact speed: 36.80 km/s
Ion transit time: 244.6 ns, omega*tau: 20.84
Ion current density: 0.451 mA/cm2
Sheath-edge density: 1.05e+10 cm^-3
Energy width, plate model, quartz: 79.4 eV
Same, full 300 V, same mean: 86.4 eV
Energy width, Child-shaped rf field: 105.9 eV
Same from full-amplitude trajectories: 106.6 eV
Reduction of energy width (formula; weak-modulation trajectories):
  mean voltage and width fixed: 8.1 %; 8.1 %
  floating mean, width fixed: 11.8 %; 12.2 %
  floating mean, ion flux fixed: 6.2 %; 6.0 %
Sheath width without wafer at fixed flux: 3.19 mm
Ion / displacement current amplitude: 0.065
Ion charging per period, 13.56 MHz: 9.1 V
Ion charging per period, 0.4 MHz, if unopposed: 308 V
Circuit at 13.56 MHz: fraction 0.9186, mean 279.4 V
Circuit at 0.4 MHz: fraction 0.7291, mean 184.3 V
If 3 mm is maximum width, Child ions: gap 2.25 mm, f 0.895
If 3 mm is maximum width, uniform ions: gap 1.50 mm, f 0.851
With 20 um gap under wafer: f 0.9138
Wall sheath in series, if equally wide, area ratio 10: f 0.842
  same without wafer 0.909, reduction 7.4 %
Gas 5 mTorr, 300 K, rough cross-section 5e-15 cm2
Ion mean free path 12.4 mm, ions that collide 21 %
Wafer area within 3 mm of edge (150 mm wafer): 7.8 %
rf field amplitude in quartz: 2.42e-04 MV/cm
PASS
```
